# Range-separated random-phase approximation from multideterminant Kohn-Sham theory: test program

```python
"""Range-separated RPA for H2, tested against independent calculations.

Result under test (hartree atomic units):
  E = E_RSH + int_0^inf dw/(2 pi) Tr[ln(1 - chi0 w_lr) + chi0 w_lr],
where w_lr = erf(mu r)/r, E_RSH is the minimum over single determinants of
<T + V_ne + W_lr> + E_Hxc^sr[n], and chi0 is the response of its orbitals.
Limits: mu -> 0 gives Kohn-Sham, mu -> infinity gives Hartree-Fock + RPA.
The short-range functional is a local density approximation (LDA).
lam is the coupling strength, D the spin-summed density matrix.
All matrices refer to a symmetrically orthonormalized Gaussian basis.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.special import erf, erfc
from pyscf import gto, scf, dft, cc

PI = np.pi
HARTREE_EV = physical_constants["Hartree energy in eV"][0]
ALPHA = (4 / (9 * PI)) ** (1 / 3)          # kF = 1/(ALPHA rs)
BOND = 1.4
BASIS = "cc-pvtz"

# ---------- short-range LDA for an unpolarized density ----------


def exchange_sr(n, mu):
    """Short-range exchange energy per electron of the electron gas."""
    kf = (3 * PI**2 * n) ** (1 / 3)
    a = np.maximum(mu / (2 * kf), 1e-9)
    s, t = np.minimum(a, 1.5), np.maximum(a, 1.5)
    near = 1 - 8 / 3 * s * (np.sqrt(PI) * erf(0.5 / s)
                            + (2 * s - 4 * s**3) * np.exp(-0.25 / s**2)
                            - 3 * s + 4 * s**3)
    far = (1 / (36 * t**2) - 1 / (960 * t**4) + 1 / (26880 * t**6)
           - 1 / (829440 * t**8) + 1 / (28385280 * t**10))
    return -3 * kf / (4 * PI) * np.where(a < 1.5, near, far)


def correlation_full(rs):
    """Perdew-Wang correlation energy per electron."""
    A = 0.0310907
    x = np.sqrt(rs)
    den = 2 * A * (7.5957 * x + 3.5876 * rs + 1.6382 * x**3 + 0.49294 * rs**2)
    return -2 * A * (1 + 0.21370 * rs) * np.log1p(1 / den)


def high_density_q(x):
    """Long-range correlation at high density, x = mu sqrt(rs)."""
    a, c, d = 5.84605, 3.91744, 3.44851
    b = d - 3 * PI * ALPHA / (4 * np.log(2) - 4)
    return (2 * np.log(2) - 2) / PI**2 * np.log(
        (1 + a * x + b * x**2 + c * x**3) / (1 + a * x + d * x**2))


def on_top(rs):
    """Electron-gas pair function at zero separation."""
    d = 0.7524
    return 0.5 * np.exp(-d * rs) * (1 - (0.7317 - d) * rs + 0.08193 * rs**2
                                    - 0.01277 * rs**3 + 0.001859 * rs**4)


def correlation_sr(n, mu):
    """Paziani-Moroni-Gori-Giorgi-Bachelet short-range correlation."""
    rs = (3 / (4 * PI * n)) ** (1 / 3)
    ec, g0, b = correlation_full(rs), on_top(rs), 0.784949 * rs
    y = rs * 2 ** (1 / 3)
    curv = (2 ** (5 / 3) / (5 * ALPHA**2 * y**2) * (1 - 0.02267 * y)
            / (1 + 0.4319 * y + 0.04 * y**2))
    d2 = np.exp(-0.547 * rs) / rs**2 * (-0.388 * rs + 0.676 * rs**2)
    d3 = np.exp(-0.31 * rs) / rs**3 * (-4.95 * rs + rs**2)
    c2 = -3 * (g0 - 0.5) / (8 * rs**3)
    c3 = -g0 / (np.sqrt(2 * PI) * rs**3)
    c4 = -9 / (64 * rs**3) * (curv / 2 + d2 - 1 / (5 * ALPHA**2 * rs**2))
    c5 = -9 / (40 * np.sqrt(2 * PI) * rs**3) * (curv / 2 + d3)
    top = (ec * (1 + 4 * b**2 * mu**2) - high_density_q(mu * np.sqrt(rs))
           - (4 * b**6 * c3 + b**8 * c5) * mu**3
           - (4 * b**6 * c2 + b**8 * c4) * mu**4
           - b**8 * c3 * mu**5 - b**8 * c2 * mu**6)
    return top / (1 + b**2 * mu**2) ** 4


def xc_density(n, mu):
    return n * (exchange_sr(n, mu) + correlation_sr(n, mu))


# exchange formula against quadrature over the exchange hole
for mu_t in (0.5, 10.0):
    n_t = 3 / (4 * PI)
    kf_t = (3 * PI**2 * n_t) ** (1 / 3)

    def hole_integrand(r):
        x = kf_t * r
        f = (3 * (np.sin(x) - x * np.cos(x)) / x**3 if x > 0.02
             else 1 - x**2 / 10 + x**4 / 280)
        return -PI * n_t * r * erfc(mu_t * r) * f**2
    ref = quad(hole_integrand, 0, 8 / mu_t, limit=300, epsabs=1e-13)[0]
    assert abs(exchange_sr(n_t, mu_t) / ref - 1) < 1e-5

# high-density correlation against the RPA integral of the electron gas;
# compared at mu sqrt(rs) = 1 only, with a tolerance of 5 per cent
gx, gw = np.polynomial.legendre.leggauss(120)
q, q_w = 7 * (1 + gx), 7 * gw
u, u_w = (1 + gx) / (1 - gx), 2 * gw / (1 - gx) ** 2
kf1 = 1 / ALPHA
resp = 1 - u * np.arctan(1 / u)
yy = 4 * kf1 / PI * np.outer(np.exp(-q**2 / 4) / q**2, resp)
gas_rpa = 3 / (4 * PI * kf1**2) * (q_w * q**3) @ (np.log1p(yy) - yy) @ u_w
gas_fit = high_density_q(1.0)
assert abs(gas_fit / gas_rpa - 1) < 0.05

# ---------- molecule, integrals, grid ----------
mol = gto.M(atom=f"H 0 0 0; H 0 0 {BOND}", basis=BASIS, unit="Bohr",
            verbose=0)
sv, su = np.linalg.eigh(mol.intor("int1e_ovlp"))
X = su @ np.diag(sv**-0.5) @ su.T
N = len(sv)
H1 = X @ (mol.intor("int1e_kin") + mol.intor("int1e_nuc")) @ X
E_NUC = mol.energy_nuc()
grids = dft.gen_grid.Grids(mol)
grids.atom_grid = {"H": (60, 194)}
grids.build()
PHI = mol.eval_gto("GTOval_sph", grids.coords) @ X
WT = grids.weights


def repulsion(mu):
    """Integrals (pq|rs) of erf(mu r)/r; mu = inf is full Coulomb."""
    if mu == 0:
        return np.zeros((N,) * 4)
    if np.isinf(mu):
        raw = mol.intor("int2e")
    else:
        with mol.with_range_coulomb(mu):
            raw = mol.intor("int2e")
    for _ in range(4):
        raw = np.tensordot(raw, X, axes=(0, 0))
    return raw


FULL = repulsion(np.inf)


def hartree(eri, D):
    return (eri.reshape(N * N, N * N) @ D.ravel()).reshape(N, N)


def exchange(eri, D):
    return np.einsum("prqs,rs->pq", eri.transpose(0, 1, 3, 2), D)


def density(D):
    return np.maximum(np.einsum("gp,gp->g", PHI @ D, PHI), 1e-12)


def xc_energy(D, mu):
    return 0.0 if np.isinf(mu) else WT @ xc_density(density(D), mu)


def xc_matrix(D, mu):
    if np.isinf(mu):
        return np.zeros((N, N))
    n = density(D)
    h = 1e-4 * n
    v = (xc_density(n + h, mu) - xc_density(n - h, mu)) / (2 * h)
    return PHI.T @ ((WT * v)[:, None] * PHI)


def solve_rsh(mu):
    """Self-consistent single-determinant range-separated hybrid."""
    lr = repulsion(mu)
    c = np.linalg.eigh(H1)[1]
    D = 2 * np.outer(c[:, 0], c[:, 0])
    for _ in range(200):
        F = H1 + hartree(FULL, D) - exchange(lr, D) / 2 + xc_matrix(D, mu)
        eps, c = np.linalg.eigh(F)
        new = 2 * np.outer(c[:, 0], c[:, 0])
        change = np.linalg.norm(new - D)
        D = new if change < 1e-9 else 0.25 * D + 0.75 * new
        if change < 1e-9:
            break
    assert change < 1e-9
    energy = (np.sum(D * H1) + np.sum(D * hartree(FULL, D)) / 2
              - np.sum(D * exchange(lr, D)) / 4 + xc_energy(D, mu) + E_NUC)
    return dict(mu=mu, lr=lr, eps=eps, c=c, D=D, E=energy)


def excitation_data(ref, eri):
    o, v = ref["c"][:, 0], ref["c"][:, 1:]
    half = np.einsum("pqrs,p,r->qs", eri, o, o, optimize=True)
    return ref["eps"][1:] - ref["eps"][0], v.T @ half @ v


def rpa_energy(gap, K):
    """Half the sum of RPA excitation energies minus the diagonal of A."""
    r = np.sqrt(gap)
    M = r[:, None] * (np.diag(gap) + 4 * K) * r
    return 0.5 * (np.sum(np.sqrt(np.linalg.eigvalsh(M)))
                  - np.sum(gap) - 2 * np.trace(K))


# ---------- two-electron singlet configuration interaction ----------
I, J = np.triu_indices(N)
DIAG = I == J
SCALE = np.where(DIAG, np.sqrt(0.5), 1.0)
NORM = SCALE[:, None] * SCALE
ROW_I, ROW_J, COL_I, COL_J = I[:, None], J[:, None], I[None], J[None]
ONE = np.eye(N)
ID = [ONE[a, b] for a, b in ((ROW_J, COL_J), (ROW_I, COL_I),
                             (ROW_J, COL_I), (ROW_I, COL_J))]


def singlet_one(f):
    return NORM * (f[ROW_I, COL_I] * ID[0] + f[ROW_J, COL_J] * ID[1]
                   + f[ROW_I, COL_J] * ID[2] + f[ROW_J, COL_I] * ID[3])


def singlet_two(eri):
    return NORM * (eri[ROW_I, COL_I, ROW_J, COL_J]
                   + eri[ROW_I, COL_J, ROW_J, COL_I])


def unpack(x):
    C = np.zeros((N, N))
    C[I, J] = x * np.where(DIAG, 1.0, np.sqrt(0.5))
    C[J, I] = C[I, J]
    return C


def multideterminant(lam, ref):
    """Minimize the energy at coupling lam over all two-electron singlets."""
    mu, lr, D0 = ref["mu"], ref["lr"], ref["D"]
    sr = FULL - lr
    v0 = hartree(lr, D0) - exchange(lr, D0) / 2
    W = singlet_two(lr)
    D = D0.copy()
    for _ in range(100):
        f = H1 + (1 - lam) * v0 + hartree(sr, D) + xc_matrix(D, mu)
        H = singlet_one(f) + lam * W
        x = eigh(H, subset_by_index=[0, 0])[1][:, 0]
        C = unpack(x)
        new = 2 * C @ C.T
        change = np.linalg.norm(new - D)
        D = new if change < 1e-8 else 0.25 * D + 0.75 * new
        if change < 1e-8:
            break
    assert change < 1e-8
    w = x @ W @ x
    energy = (np.sum(D * (H1 + (1 - lam) * v0)) + lam * w
              + np.sum(D * hartree(sr, D)) / 2 + xc_energy(D, mu) + E_NUC)
    return dict(E=energy, fluct=w - np.sum(v0 * D), D=D, H=H)


# ---------- table over mu and its two ends ----------
table = []
refs = {}
for mu in (0.0, 0.25, 0.5, 1.0, 2.0, np.inf):
    ref = solve_rsh(mu)
    refs[mu] = ref
    ec = rpa_energy(*excitation_data(ref, ref["lr"]))
    table.append((mu, ref["E"], ec, ref["E"] + ec,
                  multideterminant(1.0, ref)["E"]))
ks, hf, mid = refs[0.0], refs[np.inf], refs[0.5]
fci = table[-1][4]

mf = scf.RHF(mol)
mf.conv_tol = 1e-11
e_hf = mf.kernel()
mk = dft.RKS(mol)
mk.xc = "lda,pw"
mk.grids.atom_grid = {"H": (60, 194)}
mk.conv_tol = 1e-11
e_ks = mk.kernel()
ccsd = cc.CCSD(mf)
ccsd.conv_tol = 1e-10
ccsd.conv_tol_normt = 1e-8
ccsd.kernel()
assert abs(hf["E"] - e_hf) < 1e-7
assert abs(ks["E"] - e_ks) < 1e-5
assert abs(fci - ccsd.e_tot) < 1e-6        # CCSD is exact for two electrons
assert abs(table[0][2]) < 1e-10 and abs(table[0][4] - ks["E"]) < 1e-7

# ---------- adiabatic connection at mu = 0.5 ----------
lr, D0 = mid["lr"], mid["D"]
v_hx = hartree(lr, D0) - exchange(lr, D0) / 2
fluct0 = -np.sum(v_hx * D0) / 2


def density_matrix_term(D):
    d = D - D0
    return np.sum(d * hartree(lr, d)) / 2 + np.sum(exchange(lr, D0) * d) / 2


lx, lw = np.polynomial.legendre.leggauss(5)
ac_integral = dm_integral = 0.0
for lam, weight in zip((1 + lx) / 2, lw / 2):
    state = multideterminant(lam, mid)
    ac_integral += weight * (state["fluct"] - fluct0)
    dm_integral += weight * density_matrix_term(state["D"])
    if abs(lam - 0.5) < 1e-12:
        half_state = state
lr_exact = table[2][4] - mid["E"]
assert abs(ac_integral - lr_exact) < 1e-6

# ---------- fluctuation-dissipation split at lam = 0.5 ----------
levels, states = eigh(half_state["H"])
C0 = unpack(states[:, 0])
ev, evec = np.linalg.eigh(lr.reshape(N * N, N * N))
keep = ev > 1e-12
L = (evec[:, keep] * np.sqrt(ev[keep])).T.reshape(-1, N, N)
moved = L @ C0 + C0 @ L
packed = moved[:, I, J] * np.where(DIAG, 1.0, np.sqrt(2.0))
strength = np.sum((packed @ states[:, 1:]) ** 2, axis=0)
omega_n = levels[1:] - levels[0]
freq, freq_w = 2 * (1 + gx) / (1 - gx), 4 * gw / (1 - gx) ** 2
chi_trace = -np.sum(2 * omega_n * strength
                    / (freq[:, None]**2 + omega_n**2), axis=1)
gap, K = excitation_data(mid, lr)
pair_part = -0.5 / PI * freq_w @ chi_trace - np.trace(K)
dD = half_state["D"] - D0
basis_residue = -0.5 * np.sum(dD * np.einsum("kpq,kqs->ps", L, L,
                                            optimize=True))
split_sum = pair_part + density_matrix_term(half_state["D"]) + basis_residue
split_direct = half_state["fluct"] - fluct0
assert abs(split_sum - split_direct) < 1e-6

# ---------- RPA: coupling integral, logarithm, excitation energies ----------
rpa_coupling = rpa_log = 0.0
unit = np.eye(len(gap))
cx, cw = np.polynomial.legendre.leggauss(8)
for w, ww in zip(freq, freq_w):
    chi0 = np.diag(-4 * gap / (gap**2 + w**2))
    rpa_log += ww / (2 * PI) * (np.linalg.slogdet(unit - chi0 @ K)[1]
                               + np.trace(chi0 @ K))
    for lam, weight in zip((1 + cx) / 2, cw / 2):
        chi = np.linalg.solve(unit - lam * chi0 @ K, chi0)
        rpa_coupling -= ww * weight / (2 * PI) * np.trace(K @ (chi - chi0))
rpa_roots = table[2][2]
assert abs(rpa_coupling - rpa_roots) < 1e-8
assert abs(rpa_log - rpa_roots) < 1e-8
second_order = -2 * np.sum(K**2 / (gap[:, None] + gap))
second_exchange = np.sum(K**2 / (gap[:, None] + gap))

# ---------- small mu ----------
dip = np.array([X @ d @ X for d in mol.intor("int1e_r")])
d_ia = np.einsum("xpq,p,qa->xa", dip, ks["c"][:, 0], ks["c"][:, 1:])
ks_gap = ks["eps"][1:] - ks["eps"][0]
coef6 = -32 / (9 * PI) * np.sum((d_ia.T @ d_ia)**2
                               / (ks_gap[:, None] + ks_gap))
small = [rpa_energy(*excitation_data(ks, repulsion(m))) for m in (0.03, 0.06)]
ratio6 = small[0] / (coef6 * 0.03**6)
power6 = np.log2(small[1] / small[0])
assert abs(ratio6 - 1) < 0.04 and abs(power6 - 6) < 0.3
near0 = solve_rsh(0.02)
gap_shift = (near0["eps"][1] - near0["eps"][0]) - ks_gap[0]
gap_law = 2 * 0.02 / np.sqrt(PI)
assert abs(gap_shift / gap_law - 1) < 0.10

# ---------- large mu ----------
BIG = 80.0
far_ref = solve_rsh(BIG)
n_hf = density(hf["D"])
g_hf = on_top((3 / (4 * PI * n_hf)) ** (1 / 3))
rsh_law = PI / (2 * BIG**2) * WT @ (n_hf**2 * (g_hf - 0.5))
rsh_shift = far_ref["E"] - hf["E"]
assert abs(rsh_shift / rsh_law - 1) < 0.05
hf_gap, K_full = excitation_data(hf, FULL)
K_far = excitation_data(hf, far_ref["lr"])[1]
rpa_shift = rpa_energy(hf_gap, K_far) - rpa_energy(hf_gap, K_full)
orb = PHI @ hf["c"]
prod = orb[:, :1] * orb[:, 1:]
contact = prod.T @ (WT[:, None] * prod)
root = np.sqrt(hf_gap)
mv, mu_vec = np.linalg.eigh(root[:, None]
                            * (np.diag(hf_gap) + 4 * K_full) * root)
inv_root = mu_vec @ np.diag(mv**-0.5) @ mu_vec.T
pair = root[:, None] * inv_root * root - np.eye(len(root))
rpa_law = -PI / BIG**2 * np.sum(pair * contact)
assert abs(rpa_shift / rpa_law - 1) < 0.03

# ---------- output ----------
print(f"H2 bond length: {BOND:.2f} bohr; basis {BASIS}, {N} functions")
print("Energies in hartree, mu in 1/bohr")
print("mu | E_RSH | E_c long-range RPA | sum | multideterminant + srLDA")
for mu, e1, e2, e3, e4 in table:
    print(f"{mu:5.2f} {e1:11.6f} {e2:11.6f} {e3:11.6f} {e4:11.6f}")
print(f"Full CI in this basis: {fci:.6f} hartree")
print(f"Separate Kohn-Sham LDA: {e_ks:.6f} hartree")
print(f"Separate Hartree-Fock: {e_hf:.6f} hartree")
print(f"Separate CCSD: {ccsd.e_tot:.6f} hartree")
for mu, e1, e2, e3, e4 in table:
    print(f"mu={mu:.2f}: sum minus full CI {1000*(e3-fci):.3f} mHa; "
          f"multidet. minus full CI {1000*(e4-fci):.3f} mHa")
print("At mu = 0.5 1/bohr:")
print(f"  E_c^lr from energy difference: {lr_exact:.8f} hartree")
print(f"  E_c^lr from coupling integral: {ac_integral:.8f} hartree")
print(f"  density-matrix term, integrated: {dm_integral:.8f} hartree")
print(f"  lam=0.5 pair-fluctuation part: {pair_part:.8f} hartree")
print(f"  lam=0.5 density-matrix term: "
      f"{density_matrix_term(half_state['D']):.8f} hartree")
print(f"  lam=0.5 finite-basis residue: {basis_residue:.8f} hartree")
print(f"  lam=0.5 sum of the three: {split_sum:.8f} hartree")
print(f"  lam=0.5 direct expectation: {split_direct:.8f} hartree")
print(f"  RPA, coupling integral: {rpa_coupling:.8f} hartree")
print(f"  RPA, logarithm: {rpa_log:.8f} hartree")
print(f"  RPA, excitation energies: {rpa_roots:.8f} hartree")
print(f"  second-order direct term: {second_order:.8f} hartree")
print(f"  second-order exchange term: {second_exchange:.8f} hartree")
print(f"  lowest orbital gap: {gap[0]:.6f} hartree")
print(f"  RSH+RPA total: {table[2][3]*HARTREE_EV:.4f} eV")
print(f"Small mu: coefficient of mu^6: {coef6:.5f} hartree bohr^6")
print(f"  RPA at mu=0.03, KS orbitals: {small[0]:.4e} hartree")
print(f"  ratio to mu^6 law: {ratio6:.4f}; fitted power: {power6:.3f}")
print(f"  gap shift at mu=0.02: {gap_shift:.6f} hartree")
print(f"  2 mu/sqrt(pi) at mu=0.02: {gap_law:.6f} hartree")
print(f"Large mu = {BIG:.0f} 1/bohr:")
print(f"  E_RSH - E_HF: {rsh_shift:.4e}; law: {rsh_law:.4e} hartree")
print(f"  RPA minus full RPA: {rpa_shift:.4e}; law: {rpa_law:.4e} hartree")
print(f"Electron gas, mu sqrt(rs)=1: RPA integral {gas_rpa:.5f}, "
      f"fit {gas_fit:.5f} hartree")
print("all tests passed")
```

It prints:

```
H2 bond length: 1.40 bohr; basis cc-pvtz, 28 functions
Energies in hartree, mu in 1/bohr
mu | E_RSH | E_c long-range RPA | sum | multideterminant + srLDA
 0.00   -1.136693    0.000000   -1.136693   -1.136693
 0.25   -1.152794   -0.000172   -1.152967   -1.152918
 0.50   -1.166094   -0.002662   -1.168756   -1.168229
 1.00   -1.160384   -0.014959   -1.175344   -1.172590
 2.00   -1.144765   -0.035138   -1.179903   -1.171902
  inf   -1.132961   -0.054463   -1.187423   -1.172335
Full CI in this basis: -1.172335 hartree
Separate Kohn-Sham LDA: -1.136693 hartree
Separate Hartree-Fock: -1.132961 hartree
Separate CCSD: -1.172335 hartree
mu=0.00: sum minus full CI 35.642 mHa; multidet. minus full CI 35.642 mHa
mu=0.25: sum minus full CI 19.368 mHa; multidet. minus full CI 19.416 mHa
mu=0.50: sum minus full CI 3.578 mHa; multidet. minus full CI 4.105 mHa
mu=1.00: sum minus full CI -3.009 mHa; multidet. minus full CI -0.255 mHa
mu=2.00: sum minus full CI -7.568 mHa; multidet. minus full CI 0.433 mHa
mu=inf: sum minus full CI -15.089 mHa; multidet. minus full CI 0.000 mHa
At mu = 0.5 1/bohr:
  E_c^lr from energy difference: -0.00213542 hartree
  E_c^lr from coupling integral: -0.00213542 hartree
  density-matrix term, integrated: -0.00039295 hartree
  lam=0.5 pair-fluctuation part: -0.00165446 hartree
  lam=0.5 density-matrix term: -0.00023122 hartree
  lam=0.5 finite-basis residue: 0.00001780 hartree
  lam=0.5 sum of the three: -0.00186789 hartree
  lam=0.5 direct expectation: -0.00186789 hartree
  RPA, coupling integral: -0.00266218 hartree
  RPA, logarithm: -0.00266218 hartree
  RPA, excitation energies: -0.00266218 hartree
  second-order direct term: -0.00281963 hartree
  second-order exchange term: 0.00140982 hartree
  lowest orbital gap: 0.724556 hartree
  RSH+RPA total: -31.8035 eV
Small mu: coefficient of mu^6: -2.09588 hartree bohr^6
  RPA at mu=0.03, KS orbitals: -1.5078e-09 hartree
  ratio to mu^6 law: 0.9868; fitted power: 5.943
  gap shift at mu=0.02: 0.022455 hartree
  2 mu/sqrt(pi) at mu=0.02: 0.022568 hartree
Large mu = 80 1/bohr:
  E_RSH - E_HF: -1.1435e-05; law: -1.1562e-05 hartree
  RPA minus full RPA: 1.7792e-05; law: 1.7798e-05 hartree
Electron gas, mu sqrt(rs)=1: RPA integral -0.03555, fit -0.03548 hartree
all tests passed
```
